Dear Ines,

A symmetric defect distorts in its lower excited state when vibronic coupling to the state above it outweighs the elastic stiffness. Two electronic levels and one vibrational mode suffice to derive this condition, the softened frequency below the threshold, and the position and depth of the wells above it. I work the model out for a point defect in a gate oxide. The defect is a model system, and all its parameters are assumed.

## The model and its conventions

The defect has a mirror plane. Its two excited states are $|e\rangle$, even under the mirror, and $|o\rangle$, odd under it. At the symmetric geometry they lie at $-d$ and $+d$, so the gap is $2d$ with $d>0$. One local mode moves the central atom out of the plane and is therefore odd. Its dimensionless coordinate is

$$Q=\frac{\sqrt{Mw}}{\hbar}\,x ,$$

where $x$ is the displacement, $M$ the effective mass and $w$ the vibrational quantum without coupling. I quote every frequency as an energy, $\hbar$ times the angular frequency. With $P=-i\,\partial/\partial Q$ and the basis order $|e\rangle,|o\rangle$, the Hamiltonian is

$$H=\frac{w}{2}\left(P^2+Q^2\right)+\begin{pmatrix}-d&\lambda Q\\ \lambda Q&d\end{pmatrix}.$$

The mirror fixes the positions of the linear terms. An odd coordinate can connect an even state with an odd one, but it has no linear diagonal element in either. The model further assumes that both states have the same elastic constant $w$ and that the coupling is linear in $Q$, with real $\lambda>0$.

For the numbers I take an assumed quantum $w=$ 40 meV and an assumed gap $2d=$ 400 meV. I compare two assumed couplings, $\lambda=$ 60 meV and $\lambda=$ 120 meV.

## The two potential curves

Hold the atom at a fixed $Q$. The electronic matrix has trace zero and determinant $-(d^2+\lambda^2Q^2)$, so its eigenvalues are $\pm S$ with

$$S=\sqrt{d^2+\lambda^2Q^2}.$$

Adding the elastic energy gives the two curves

$$V_\pm(Q)=\frac{w}{2}Q^2\pm\sqrt{d^2+\lambda^2Q^2}.$$

Near the symmetric geometry the lower curve expands as

$$V_-(Q)=-d+\frac12\left(w-\frac{\lambda^2}{d}\right)Q^2+\frac{\lambda^4}{8d^3}Q^4+\dots$$

The coupling lowers the curvature from $w$ to $K=w-\lambda^2/d$. It leaves the kinetic energy $wP^2/2$ as it was. An oscillator with energy $wP^2/2+KQ^2/2$ has the quantum $\sqrt{wK}$, so for $K>0$ the softened frequency of the lower curve is

$$\Omega_-=\sqrt{w\left(w-\frac{\lambda^2}{d}\right)}.$$

The square root covers the whole product. The quantum $w$ enters once through the kinetic energy and once through the elastic energy, and the coupling changes the second alone.

On the upper curve the sign of the coupling term is reversed:

$$\Omega_+=\sqrt{w\left(w+\frac{\lambda^2}{d}\right)},\qquad \Omega_-^2+\Omega_+^2=2w^2 .$$

The sum of squares does not contain $\lambda$.

At $\lambda=$ 60 meV the curvature falls to 22.0 meV. The lower frequency is $\Omega_-=$ 29.7 meV and the upper one is $\Omega_+=$ 48.2 meV.

## The double well in one step

The whole lower curve becomes simple when $S$ replaces $Q$ as the variable. From $Q^2=(S^2-d^2)/\lambda^2$ it follows that

$$V_-=\frac{w}{2\lambda^2}\left(S^2-d^2\right)-S .$$

Completing the square gives

$$V_-=\frac{w}{2\lambda^2}\left(S-\frac{\lambda^2}{w}\right)^2-\frac{\lambda^2}{2w}-\frac{wd^2}{2\lambda^2}.$$

This is a parabola in $S$ with its vertex at $\lambda^2/w$. Real values of $Q$ reach the range $S\ge d$, and $S=d$ is the symmetric geometry. Two cases follow.

- **The vertex lies at or below $d$, so $\lambda^2\le wd$.** The energy rises with $S$ over the whole accessible range. The lower curve has a single minimum, at $Q=0$.
- **The vertex lies above $d$, so $\lambda^2>wd$.** The minimum energy is reached at $S=\lambda^2/w$, which corresponds to two opposite displacements. The symmetric geometry is now a local maximum.

The instability criterion is therefore

$$\lambda^2>wd .$$

Inserting $S=\lambda^2/w$ into $Q^2=(S^2-d^2)/\lambda^2$ gives the positions $\pm Q_0$ of the wells:

$$Q_0^2=\frac{\lambda^2}{w^2}-\frac{d^2}{\lambda^2}.$$

The squared bracket, evaluated at $S=d$, gives the depth of the wells below the symmetric geometry:

$$D=V_-(0)-V_-(Q_0)=\frac{w}{2\lambda^2}\left(\frac{\lambda^2}{w}-d\right)^2 .$$

For the assumed $w$ and gap the threshold is $\lambda_c=\sqrt{wd}=$ 89.4 meV. The first coupling lies below it and the second above it. At $\lambda=$ 120 meV the wells lie at $Q_0=\pm$2.49 and are $D=$ 35.6 meV deep. With an assumed effective mass of 20 amu, the atom moves out of the mirror plane by 0.180 Å.

The criterion can also be read as a comparison of two energies. If the gap were zero, the depth formula would give the relaxation energy $E_R=\lambda^2/(2w)$. The condition $\lambda^2>wd$ is the same as

$$E_R>\frac{2d}{4}.$$

The defect distorts when the relaxation energy at zero gap exceeds one quarter of the actual gap.

## One parameter governs the shape

Define the dimensionless coupling strength

$$f=\frac{\lambda^2}{wd}.$$

Below the threshold, $f<1$, the softened frequency is

$$\Omega_-=w\sqrt{1-f}.$$

Above it, $f>1$, the wells obey

$$Q_0^2=\frac{d}{w}\left(f-\frac1f\right),\qquad D=\frac{d\,(f-1)^2}{2f}.$$

The frequency inside a well follows from the second derivative of the lower curve,

$$V_-''(Q)=w-\frac{\lambda^2d^2}{S^3}.$$

At $S=\lambda^2/w$ this equals $w(1-1/f^2)$. Multiplying by $w$ from the kinetic energy and taking the root gives

$$\Omega_{\text{well}}=w\sqrt{1-\frac1{f^2}}.$$

The frequency thus falls to zero as $f$ approaches 1 from below and grows again beyond it. Close to the threshold, $\Omega_-^2=w^2(1-f)$ on the stable side, while $\Omega_{\text{well}}^2\approx 2w^2(f-1)$ on the distorted side. At equal distance from the threshold the squared frequency is twice as large in the distorted phase, to leading order in that distance.

The distortion also mixes the electronic states. On the lower curve the weight of $|o\rangle$ is $(1-d/S)/2$. At the well minimum $d/S=1/f$, so the weight becomes $(1-1/f)/2$.

| Quantity | Weaker coupling | Stronger coupling |
|---|---:|---:|
| $\lambda$ (meV) | 60 | 120 |
| $f$ | 0.450 | 1.80 |
| Curvature at $Q=0$ (meV) | 22.0 | −32.0 |
| Frequency at the minimum (meV) | 29.7 | 33.3 |
| Positive minimum position $Q_0$ | none | 2.49 |
| Well depth (meV) | none | 35.6 |
| Weight of the odd state at the minimum | 0 | 0.222 |

## Comparison with the general statement

A real-valued electronic Hamiltonian with any number of states can be expanded about the symmetric geometry as

$$H_{\text{el}}(Q)=H_{\text{el}}(0)+QW+\frac12Q^2U+\dots$$

Here $U$ includes the elastic energy. Let state 0 be nondegenerate, with $W_{00}=0$ by symmetry. Perturbation theory to second order in $Q$ gives its energy as

$$E_0(Q)=E_0+\frac12Q^2U_{00}-Q^2\sum_{n\ne0}\frac{|W_{n0}|^2}{E_n-E_0}+\dots$$

The curvature is twice the coefficient of $Q^2$:

$$K=U_{00}-2\sum_{n\ne0}\frac{|W_{n0}|^2}{E_n-E_0}.$$

This is the general pseudo-Jahn-Teller statement. States above state 0 soften it, states below it harden it, and $K<0$ makes the symmetric geometry unstable. In the two-level model $U_{00}=w$, $W_{10}=\lambda$ and $E_1-E_0=2d$. The sum has one term, $2\lambda^2/(2d)=\lambda^2/d$, and the general formula returns $K=w-\lambda^2/d$.

A third level shows how the sum works. Add to the weaker case another odd state, at an assumed 600 meV above $|e\rangle$ and with an assumed coupling of 50 meV to it. The curvature drops from 22.0 meV to 13.7 meV, and the softened frequency becomes 23.4 meV. Contributions from different states add in the curvature, not in the frequency.

The curvature formula decides local stability, but it does not locate the wells. For that, the lower curve is needed beyond second order. If the expansion of the two-level curve is cut after $Q^4$, its minimum for $f>1$ has the depth

$$D_4=\frac{K^2d^3}{2\lambda^4}=\frac{D}{f}.$$

In the stronger case this is 19.8 meV, compared with 35.6 meV from the full square root. The two depths agree in the limit $f\to1$.

## What your spectrum would contain

So far the atom has moved on one fixed curve. A spectrum measures differences between eigenvalues of the full Hamiltonian $H$, which also contains the motion of the electronic state with $Q$. The mirror again makes the problem small.

Let $n$ count quanta of the uncoupled mode. The coupling changes $n$ by one and exchanges $|e\rangle$ with $|o\rangle$. The basis therefore separates into two chains:

- chain A: $|e,0\rangle,\ |o,1\rangle,\ |e,2\rangle,\dots$ with diagonal energies $w(n+\tfrac12)-(-1)^nd$;
- chain B: $|o,0\rangle,\ |e,1\rangle,\ |o,2\rangle,\dots$ with diagonal energies $w(n+\tfrac12)+(-1)^nd$.

In both chains the element between neighbours $n$ and $n+1$ is $\lambda\sqrt{(n+1)/2}$.

Suppose that absorption starts from an even electronic ground state in its lowest vibrational level, with the same mode quantum $w$ and no displacement. Suppose also that both transition dipoles are nonzero and independent of $Q$. Light polarised in the mirror plane then reaches $|e,0\rangle$ and hence chain A. Light polarised perpendicular to the plane reaches $|o,0\rangle$ and hence chain B.

The first line of each chain has nonzero intensity. If the first component of an eigenvector vanished, the first row of the eigenvalue equation would make the second component vanish, the second row the third, and so on. The interval between the lowest line in perpendicular polarisation and the lowest line in parallel polarisation is therefore

$$\Delta=E_0^{B}-E_0^{A}.$$

For weak coupling and $2d>w$, second-order perturbation theory gives this interval in closed form. The level $|e,0\rangle$ is lowered by $\lambda^2/[2(2d+w)]$ through $|o,1\rangle$. The level $|e,1\rangle$ is lowered by $\lambda^2/[2(2d-w)]$ through $|o,0\rangle$ and by $\lambda^2/(2d+w)$ through $|o,2\rangle$. Subtracting,

$$\Delta=w-\frac{2d\lambda^2}{4d^2-w^2}+O(\lambda^4).$$

The curve frequency expands as $\Omega_-=w-\lambda^2/(2d)+O(\lambda^4)$. At order $\lambda^2$ the shift of $\Delta$ is larger than that of $\Omega_-$ by the factor $1/[1-w^2/(4d^2)]$, here 1.010. The two shifts coincide when $w/d\to0$.

At the weaker coupling, diagonalising the two chains gives $\Delta=$ 30.4 meV. This lies above $\Omega_-=$ 29.7 meV and below $w$. The difference matters if you extract a coupling. Solving the frequency formula for $\lambda$ yields

$$\lambda=\sqrt{\frac{d\,(w^2-\Omega_-^2)}{w}} .$$

If you insert the measured interval $\Delta$ in place of $\Omega_-$, you obtain 58.1 meV instead of 60 meV. To recover the coupling of the model, fit $\Delta$ with the two chains.

At the stronger coupling the same diagonalisation gives $\Delta=$ 1.43 meV. Both lowest levels lie below the top of the barrier at $Q=0$, and their interval is smaller than the vibrational quantum 33.3 meV inside a well. This interval is the tunnel splitting between the two distorted geometries.

Each eigenstate within a chain has a definite parity under the combined reflection of the electronic state and of $Q$. Since $Q$ is odd, its mean value vanishes in each such state. The double well therefore appears in this experiment as a small interval between the two polarisations, not as a mean displacement of either level.

## How to use the result

Take $w$, $d$ and $\lambda$ in the same energy unit and form $f=\lambda^2/(wd)$. For $f<1$ the lower curve keeps its symmetric minimum, with frequency $w\sqrt{1-f}$. For $f>1$ it has two wells, at $Q_0^2=\lambda^2/w^2-d^2/\lambda^2$, with depth $(w/2\lambda^2)(\lambda^2/w-d)^2$. These statements hold for two levels of equal elastic constant, coupled linearly by one odd mode. With more levels, replace $\lambda^2/d$ in the curvature by the sum over states, and obtain the wells from the lowest eigenvalue of the larger matrix.

Yours,
Tomas